# Curling and Shortening of a Released Film with Equibiaxial Stress, part 2

A flat film under initial stress is released from its substrate, except that a cantilever stays held at one end. The film has thickness \(h\), width \(W\), length \(L\), Young's modulus \(E\), Poisson ratio \(\nu\) and biaxial modulus \(M=E/(1-\nu)\). It is isotropic and homogeneous: the elastic constants do not depend on position. Strains and rotations are small. Coordinates \(x\) (along the length) and \(y\) lie in the film; \(z\) points upward from the mid-plane. Tension is positive, and \(w\) is the upward deflection.

Before release, \(\sigma_{xx}=\sigma_{yy}=\sigma(z)\), with mean \(\sigma_0\) and gradient \(\Gamma\):

\[
\sigma_0=\frac1h\int_{-h/2}^{h/2}\sigma\,dz,\qquad
\Gamma=\frac{12}{h^3}\int_{-h/2}^{h/2}z\,\sigma\,dz. \tag{1}
\]

**Part (a)** of the theorem, already proved: a thin film free on all sides takes the mid-plane strain \(e\) and the curvature \(\kappa\), equal in all in-plane directions,

\[
e=-\frac{\sigma_0}{M},\qquad \kappa=\frac{\Gamma}{M}, \tag{3}
\]

where \(\kappa>0\) means curling upward. This free curvature is called \(\kappa_0=\Gamma/M\). An equal strain \(e-\kappa z\) along \(x\) and \(y\) adds the stress \(M(e-\kappa z)\).

**Part (c)**, still to be proved: if one end of the thin film is held by an ideal clamp, then in linear plate theory the uniform stress \(\sigma_0\) produces no deflection anywhere, and the gradient \(\Gamma\) produces no in-plane displacement of the mid-plane.

By Lemma 3, the elastic energy is the sum of a stretching part, containing \(\sigma_0\) and not \(\Gamma\), and a bending part, containing \(\Gamma\) and not \(\sigma_0\). With \(\kappa_x,\kappa_y,\kappa_{xy}\) the second derivatives of \(w\), the bending part per unit area is

\[
\frac D2\left[\kappa_x^2+\kappa_y^2+2\nu\kappa_x\kappa_y+2(1-\nu)\kappa_{xy}^2\right]
-\frac{h^3\Gamma}{12}(\kappa_x+\kappa_y),\qquad D=\frac{Eh^3}{12(1-\nu^2)}. \tag{8}
\]

\[
\frac{h^3\Gamma}{12}=D(1+\nu)\kappa_0. \tag{9}
\]

The closing numerical output also lists a test on a free three-dimensional block with \(E=1\), \(h=1\), \(W=1.5\), \(L=5\), \(\nu=0.27\); its curved profile is \(\sigma=0.3+0.5z+0.7z^2+2z^3\).

### Proof of part (c)

An ideal clamp at \(x=0\) holds the mid-plane in place and fixes \(w=0\) and \(\partial w/\partial x=0\) there. These conditions do not mix in-plane displacement with deflection. The two parts of the energy can therefore be minimized separately. If \(\Gamma=0\), the bending part is smallest for \(w=0\), whatever \(\sigma_0\) may be. If \(\sigma_0=0\), the stretching part is smallest for zero in-plane displacement, whatever \(\Gamma\) may be. ∎

Linear theory leaves out several effects, among them the stretching treated in Remark 4. A curled film reaches less far horizontally, by an amount of second order in the slope, which is given in (10) below. The in-plane stress that remains near the clamp also acts on the curled film, so that \(\sigma_0\) changes the deflection slightly, by about 0.06 % of the tip height in the example below. A very wide, thin film may buckle under this stress.

### What the clamp changes near the root

The free film would be curved along \(y\) as well, but the clamp keeps the root straight. Outside the root region the free solution should be recovered. The cantilever is loaded nowhere except at the clamp, so the clamp supplies no net force or moment, and the disturbance it causes is self-balanced. By Saint-Venant's principle such a disturbance dies out over a distance comparable with the width.

The sign of its effect can be estimated. The moment that bends the film along \(x\) is the derivative of (8) with respect to \(\kappa_x\). Where the clamp enforces \(\kappa_y=0\), setting this moment to zero gives

\[
D\kappa_x-D(1+\nu)\kappa_0=0,\qquad \kappa_x=(1+\nu)\kappa_0 .
\]

The root thus curls more strongly along \(x\) than the rest. If this lasted over a length \(\ell\), it would add the slope \(\nu\kappa_0\ell\), which raises the tip by the fraction \(\nu\kappa_0\ell L/(\kappa_0L^2/2)=2\nu\ell/L\).

A numerical minimization of (8) for a clamped plate with \(L/W=10\) and \(\nu=0.27\) gave a tip about 2 % higher than \(\kappa_0L^2/2\). In terms of the estimate, \(\ell\) is about \(0.4\,W\). The mean curvature along the centre line between \(0.4L\) and \(0.8L\) was \(1.0000\,\kappa_0\).

The length change has a similar root correction. Where the width cannot contract, zero force along \(x\) requires the strain \(-(1-\nu^2)\sigma_0/E=-(1+\nu)\sigma_0/M\), which is larger in size than \(\sigma_0/M\) by the factor \(1+\nu\). If this held over a length \(W\), the length change would grow by the fraction \(\nu W/L\), or 2.7 % for the same proportions. This is a generous upper figure: the in-plane disturbance has nearly died out at half a width from the clamp, and the actual correction is well below this figure.

### The shape of the cantilever

Apart from the root correction, the slope at distance \(s\) along the film is \(\kappa_0s\). The height of the tip and the loss of horizontal reach are

\[
\int_0^L\sin(\kappa_0s)\,ds=\frac{1-\cos\kappa_0L}{\kappa_0}\approx\frac{\kappa_0L^2}{2},
\qquad
L-\int_0^L\cos(\kappa_0s)\,ds=L-\frac{\sin\kappa_0L}{\kappa_0}\approx\frac{\kappa_0^2L^3}{6}, \tag{10}
\]

where the approximations are the leading terms for small \(\kappa_0L\). Seen from above, a curled cantilever with tensile mean stress thus looks shorter for two reasons: the elastic contraction \(\sigma_0L/M\), and the projection loss in (10), which is present even at \(\sigma_0=0\).

### Worked example: a hafnium oxide film

Take an amorphous HfO2 film with \(h=100\) nm, \(W=2\) µm and \(L=20\) µm. The elastic constants \(E=200\) GPa and \(\nu=0.27\) are rough typical values. The stress is chosen to rise linearly from 250 MPa at the bottom to 350 MPa at the top. Then

\[
M=\frac{200\ \text{GPa}}{0.73}=274\ \text{GPa},\qquad
\sigma_0=300\ \text{MPa},\qquad
\Gamma=\frac{100\ \text{MPa}}{100\ \text{nm}}=1\ \text{MPa/nm}.
\]

Since 1 MPa/nm is \(10^{15}\) Pa/m, the curvature is

\[
\kappa_0=\frac{10^{15}\ \text{Pa/m}}{2.74\times10^{11}\ \text{Pa}}=3650\ \text{m}^{-1},
\]

which is a radius of 274 µm. The tip rises by

\[
\frac{\kappa_0L^2}{2}=\frac{3650\ \text{m}^{-1}\times(20\ \text{µm})^2}{2}=730\ \text{nm}.
\]

The full arc gives 729.7 nm, so the small-slope formula is sufficient. With \(E\) in place of \(M\), the curvature would have been 5000 m\(^{-1}\), too large by the factor \(1/(1-\nu)=1.37\).

The mean stress gives the strain \(-300\ \text{MPa}/274\ \text{GPa}=-1.095\times10^{-3}\). The film becomes 21.9 nm shorter and 2.19 nm narrower, and its thickness grows by \(2\nu\sigma_0h/E=0.081\) nm. The projection loss from curling is 17.8 nm, nearly as large as the elastic shortening. Seen from above, the mid-plane at the tip is therefore withdrawn by about 40 nm, and reading all of this as elastic contraction would overestimate \(\sigma_0\) by about 80 %.

### Remark 1: when the modulus varies with depth

Let the biaxial modulus be \(M(z)=M_0(1+az)\), with \(\nu\) constant, and let the stress be uniform. Zero force and zero moment now read

\[
\int\left[\sigma_0+M(e-\kappa z)\right]dz=h\sigma_0+M_0\left(eh-\frac{a\kappa h^3}{12}\right)=0,
\]
\[
\int z\left[\sigma_0+M(e-\kappa z)\right]dz=M_0\,\frac{h^3}{12}\,(ae-\kappa)=0 .
\]

The second equation gives \(\kappa=ae\). Inserted into the first, it gives \(e(1-a^2h^2/12)=-\sigma_0/M_0\), so

\[
\kappa=-\frac{a\,\sigma_0}{M_0\,(1-a^2h^2/12)} . \tag{11}
\]

Uniform stress now bends the film. Under tension, a film that is stiffer at the top curls downward, because the same stress there corresponds to a smaller contraction. It is the variation of strain through the thickness that causes curling, and this follows the variation of stress when the modulus is constant.

In the example, let the modulus at the top exceed that at the bottom by 5 % of the mid-plane value, so that \(ah=0.05\). Equation (11) gives \(-548\) m\(^{-1}\), which is \(-15\) % of \(\kappa_0\). The ratio is nearly \(-ah\,\sigma_0/(\Gamma h)=-0.05\times300/100\). A small difference in modulus counts for much because it multiplies the whole mean stress, which is three times the stress difference between the faces.

### Remark 2: surface stress

A surface stress is a force per unit length that acts in the surface itself. Let its value on the top face exceed that on the bottom face by \(\Delta f\), equally in both directions. Acting at \(z=\pm h/2\), the two surface stresses add \(h\Delta f/2\) to \(\int z\sigma\,dz\). By definition (1) this is an extra gradient \((12/h^3)(h\Delta f/2)=6\Delta f/h^2\), and the extra curvature is

\[
\Delta\kappa=\frac{6\,\Delta f}{Mh^2}.
\]

For the chosen value \(\Delta f=0.1\) N/m, the example gives 219 m\(^{-1}\), or 6 % of \(\kappa_0\). At fixed \(\Delta f\), \(\Gamma\) and \(M\), this share grows as \(1/h^2\) when the film is made thinner.

### Remark 3: a root bonded from below

Part (c) requires a clamp that holds the film symmetrically about its mid-plane. A film that is still bonded to the substrate behind the release edge is held by its underside alone. Under tension, its upper side can pull back toward the bonded region while the lower side cannot. The section at the edge therefore turns, and the free part starts out with an upward tilt.

For a film much wider than it is thick, on a rigid substrate, \(h\) is the only length in the problem near the edge. The tilt is a pure number and the elastic problem is linear, so it must have the form \(c\,\sigma_0/E\), where \(c\) depends on \(\nu\) alone. A plane-strain finite-element calculation with \(\nu=0.27\) gave \(c\approx1.4\); meshes with 12 and 24 elements through the thickness agreed within 10 %. The rotations at distances \(2h\) and \(3h\) from the edge agreed within 1 %. The free part is thus tilted but straight, as part (a) requires.

With a rigid substrate, the tilt in the example is about 2 mrad, and it raises the tip by about 40 nm, or 6 % of the height due to curling. A real substrate, often no stiffer than the film, yields near the edge and makes the tilt larger. A compressive film would be tilted downward. A gradient also tilts such a root, by an amount not computed here. Beyond the root region the profile has the form

\[
w(x)\approx w_0+\theta x+\frac{\kappa_0x^2}{2},
\]

with a constant offset \(w_0\) and the root tilt \(\theta\). The gradient should therefore be taken from the quadratic term, or from the difference of slopes at two points outside the root region. The tip height alone mixes the two causes.

### Remark 4: why the film must not be too wide

A surface curved in two directions cannot be formed from a flat sheet without stretching, and linear plate theory leaves this out. To find the leading correction, consider a long strip with \(w=\kappa_xx^2/2+f(y)\). A lengthwise fibre at height \(f\) lies on the inside of the bend and is shortened by \(\kappa_xf\). The strip adjusts its mean length so that the net force vanishes. The remaining strain is \(-\kappa_x(f-\bar f)\), where \(\bar f\) is the mean over the width. Since the long edges are free, this strain costs the energy of simple tension. Per unit length, and up to a constant,

\[
U=\int_{-W/2}^{W/2}\!\left\{\frac D2\left[p^2+q^2+2\nu pq\right]+\frac{Eh}{2}\kappa_x^2(f-\bar f)^2\right\}dy,
\quad p=\kappa_x-\kappa_0,\quad q=f''-\kappa_0 .
\]

The bracket is (8) without twist, with the linear term (9) absorbed in the squares. Write \(P=Wp\) and \(Q=\int q\,dy\). At the minimum, \(U\) does not change to first order when \(\kappa_x\) is varied, nor when a small multiple of \(y^2/2\) is added to \(f\). In the stretching terms, \(\kappa_x=\kappa_0\) and \(f=\kappa_0y^2/2\) may be inserted to leading order. Both conditions then contain the same integral,

\[
\int\left(\frac{y^2}{2}-\frac{W^2}{24}\right)^2dy=\frac{W^5}{320}-\frac{W^5}{576}=\frac{W^5}{720},
\]

and they read

\[
D(P+\nu Q)=-\frac{Eh\kappa_0^3W^5}{720},\qquad
D(Q+\nu P)=-\frac{Eh\kappa_0^3W^5}{720}.
\]

Subtracting them gives \(P=Q\), and hence \(D(1+\nu)P=-Eh\kappa_0^3W^5/720\). With \(D(1+\nu)=Eh^3/[12(1-\nu)]\),

\[
\frac{\kappa_x-\kappa_0}{\kappa_0}=-\frac{1-\nu}{60}\left(\frac{\kappa_0W^2}{h}\right)^2 . \tag{12}
\]

The theorem therefore requires \(\kappa_0W^2/h\) to be small. In the example it is 0.146, and the curvature is lowered by 0.026 %. A numerical minimization of \(U\) for these values agrees with (12) within 1 % of the correction. When the parameter is no longer small, (12) does not apply and the full energy must be minimized.

### Remark 5: weight and uniform heating

The weight per unit area is \(\rho gh\), with density \(\rho\) and gravitational acceleration \(g\). It lowers the tip of a beam of bending stiffness \(Eh^3/12\) per unit width by

\[
\frac{\rho gh\,L^4}{8\,(Eh^3/12)}=\frac{3\rho gL^4}{2Eh^2}.
\]

With a rough density of 9.7 g/cm\(^3\) this is 0.011 nm, which is negligible here. Uniform heating of a homogeneous film adds the same expansion at every depth. It acts like a uniform stress and causes no curl. For a rough expansion coefficient of 6 ppm/K, 100 K lengthens the example by 12 nm, if changes of the elastic constants are ignored.

### The example beside real films

A mean stress of some hundreds of MPa is a plausible magnitude for a deposited oxide film, while the gradient and the surface stress were chosen as round numbers. The thickness of 100 nm is far above that of HfO2 gate insulators, which are a few nanometres thick. It suits a film used as a mechanical or optical layer. The elastic constants of amorphous films depend on density and deposition, and the curvature at fixed stress changes in inverse proportion to \(M\).

A real film may well break the assumption of a depth-independent modulus, since the growth conditions that produce a stress gradient can also change density or composition. A difference of 5 % would move the curvature of the example by 15 %. Bonding from below moves the tip height by about 6 % if the substrate is rigid, and by more if it yields, and the assumed surface stress moves the curvature by 6 %. Converting a measured curvature into a stress gradient by \(\Gamma=M\kappa\) thus depends, for a film like this one, on how well \(M\) is known, since an error in \(M\) enters in full proportion, and also on how uniform the modulus is through the thickness and how equal the two surfaces are. The values behind these statements are listed in the numerical output.

## Numbers as computed

```
INPUTS (HfO2, rough typical constants)
Young's modulus E = 200 GPa
Poisson ratio nu = 0.27
thickness h = 100 nm
width W = 2 um
length L = 20 um
stress at bottom = 250 MPa
stress at top = 350 MPa
RESULTS
biaxial modulus M = 274.0 GPa
mean stress s0 = 300 MPa
stress gradient G = 1.00 MPa/nm
curvature G/M = 3650 1/m
radius M/G = 274.0 um
curvature if E replaced M = 5000 1/m
tip height, small slope = 730.0 nm
tip height, full arc = 729.7 nm
in-plane strain -s0/M = -1.095e-03
length change = -21.9 nm
width change = -2.19 nm
thickness change = 0.081 nm
projection loss by curl = 17.8 nm
FREE 3D BLOCK (E = 1, h = 1)
uniform stress 1: strain = -0.730000
uniform stress 1: |curvature| < 1e-7: True
gradient 1: curvature = 0.730000
1/M in these units = 0.730000
curved profile: gradient G = 0.8000
curved profile: curvature = 0.584000
curved profile: G/M = 0.584000
curved profile: largest stress left = 0.179
NEGLECTED EFFECTS
ideal clamp: tip height change = 2.1 %
clamped plate: far curvature/(G/M) = 1.0000
bonded root: tilt/(s0/E) = 1.38
bonded root: tilt = 2.07 mrad
bonded root: tip rise = 41 nm
modulus difference top-bottom = 5 %
its curvature from s0 = -548 1/m
relative to G/M = -15.0 %
surface-stress difference = 0.1 N/m
its curvature = 219 1/m
relative to G/M = 6.0 %
width parameter kappa W^2/h = 0.146
double-curvature change = -0.0259 %
density = 9.7 g/cm3
sag under own weight = 0.0114 nm
thermal expansion = 6 ppm/K
lengthening for 100 K = 12 nm
```
